\section*{The Dudarev Correction: Orbital Shifts and the Band Gap They Open, part 1}

(Sections cited here and not found follow in the second part.)

\section{From the interaction energy to the orbital shifts}

\subsection{The decision and the question behind it}

Suppose that a semilocal calculation of a transition-metal oxide gives a band gap 3 eV too small. One may add a Hubbard correction, and must then choose its parameter \(U\). Should it be 3 eV? The answer depends on what \(U\) shifts. The Dudarev correction moves the potential of a localized orbital by \(U\) times one half minus its occupation. A filled and an empty orbital are therefore driven apart by \(U\). A band edge, however, need not be a localized orbital, and the gap then opens by a different amount.

This section derives the potential and identifies a case in which the levels follow it. The next treats hybridization and the gap. The equations hold in any consistent unit of energy; all numerical energies are in eV.

\subsection{Occupations and the interaction energy}

Choose a set of localized orbitals \(|m\rangle\) on one atom, for example its five \(3d\) orbitals. They are orthonormal, the same for both spins, and held fixed while the electrons adjust. For spin \(s\), let the occupied one-electron orbitals be \(|\psi_i^s\rangle\) with occupations \(f_i^s\) between 0 and 1. The density operator and the occupation matrix are
\begin{equation}
D^s=\sum_i f_i^s|\psi_i^s\rangle\langle\psi_i^s|,\qquad
n^s_{mm'}=\langle m|D^s|m'\rangle .
\label{eq:occ}
\end{equation}
The matrix \(n^s\) is Hermitian and its eigenvalues lie between 0 and 1, because those of \(D^s\) do.

First take axes in which \(n^s\) is diagonal, with diagonal elements \(n_{ms}\). Assume that the interaction on the atom is described by two averages: a Coulomb energy \(U_C\) for each pair of electrons, lowered by an exchange energy \(J\) if their spins are parallel. In mean field the probability of finding a pair is replaced by the product of two occupations. With \(\bar s\) the spin opposite to \(s\),
\begin{equation}
E_{\rm Hub}=\frac{U_C}{2}\sum_s\sum_{m,m'}n_{ms}n_{m'\bar s}
+\frac{U_C-J}{2}\sum_s\sum_{m\ne m'}n_{ms}n_{m's}.
\label{eq:hub}
\end{equation}
The factors of one half compensate for counting each pair twice. The second sum omits \(m=m'\), since an electron does not interact with itself.

Define \(N_s=\sum_m n_{ms}\) and \(N=N_\uparrow+N_\downarrow\). The two sums in \eqref{eq:hub} become
\begin{align}
\sum_s\sum_{m,m'}n_{ms}n_{m'\bar s}
&=2N_\uparrow N_\downarrow=N^2-\sum_sN_s^2,\label{eq:sum1}\\
\sum_{m\ne m'}n_{ms}n_{m's}
&=N_s^2-\sum_mn_{ms}^2 .\label{eq:sum2}
\end{align}
Insert these and collect the terms in \(N_s^2\). Their coefficient is \(-U_C/2+(U_C-J)/2=-J/2\), so
\begin{equation}
E_{\rm Hub}=\frac{U_C}{2}N^2-\frac J2\sum_sN_s^2
-\frac{U_C-J}{2}\sum_{m,s}n_{ms}^2 .
\label{eq:hub2}
\end{equation}

\subsection{Removing what the base functional already contains}

The functional being corrected, called the base functional below, already includes an interaction energy for these electrons. Adding \eqref{eq:hub2} in full would count it twice. The fully localized prescription assumes that the base functional contains the energy of a shell with whole electrons, written in terms of \(N_s\) alone. There are \(N(N-1)/2\) pairs, of which \(\sum_sN_s(N_s-1)/2\) are parallel. Thus
\begin{align}
E_{\rm dc}&=\frac{U_C}{2}N(N-1)-\frac J2\sum_sN_s(N_s-1)\nonumber\\
&=\frac{U_C}{2}N^2-\frac J2\sum_sN_s^2-\frac{U_C-J}{2}N .
\label{eq:dc}
\end{align}
In the last term the two linear contributions, \(-U_CN/2\) and \(+JN/2\), have been combined.

This is a modelling assumption, not an identity satisfied by a semilocal functional. Its consequence follows by subtraction. The terms in \(N^2\) and \(N_s^2\) cancel between \eqref{eq:hub2} and \eqref{eq:dc}. With \(N=\sum_{ms}n_{ms}\) and the single parameter
\begin{equation}
U=U_C-J,
\label{eq:ueff}
\end{equation}
what remains is
\begin{equation}
E_U=\frac U2\sum_{m,s}\left(n_{ms}-n_{ms}^2\right)
=\frac U2\sum_s{\rm Tr}\left[n^s-n^sn^s\right].
\label{eq:eu}
\end{equation}
The trace form is valid in any axes: if \(n^s\) becomes \(Qn^sQ^\dagger\) with \(Q\) unitary, neither trace changes. The initial choice of diagonal axes was therefore no restriction.

Each term \(n(1-n)\) vanishes at \(n=0\) and \(n=1\) and is largest at \(n=1/2\). For \(U>0\) the correction is a penalty on fractional occupation. It depends on \(U_C\) and \(J\) through their difference alone, so a quoted \(U\) must be identified as \(U_C\) or \(U_C-J\) before it is used here.

\subsection{The potential}

Let the density operator change by \(\delta D^s\), with \(U\) and the localized orbitals fixed. By the cyclic property of the trace, \(\delta{\rm Tr}[nn]={\rm Tr}[\delta n\,n+n\,\delta n]=2{\rm Tr}[n\,\delta n]\). Hence
\begin{align}
\delta E_U&=\frac U2\sum_s\left({\rm Tr}[\delta n^s]-2{\rm Tr}[n^s\delta n^s]\right)\nonumber\\
&=\sum_s\sum_{mm'}U\left(\tfrac12\delta_{mm'}-n^s_{mm'}\right)\delta n^s_{m'm}.
\label{eq:vary}
\end{align}
The factor 2 from the quadratic term is why the linear term keeps a one half and the quadratic one does not. Now use \(\delta n^s_{m'm}=\langle m'|\delta D^s|m\rangle\). The double sum is a trace over the full one-electron space:
\begin{equation}
\delta E_U=\sum_s{\rm Tr}[V^s\delta D^s],\qquad
V^s=\sum_{mm'}|m\rangle U\left(\tfrac12\delta_{mm'}-n^s_{mm'}\right)\langle m'| .
\label{eq:v}
\end{equation}

To see that \(V^s\) enters the orbital equation with unit coefficient, vary one orbital. Then \(\delta D=f_i(|\delta\psi_i\rangle\langle\psi_i|+|\psi_i\rangle\langle\delta\psi_i|)\), and
\begin{equation}
\delta E_U=f_i\left(\langle\psi_i|V|\delta\psi_i\rangle+\langle\delta\psi_i|V|\psi_i\rangle\right)
=2f_i\,{\rm Re}\langle\delta\psi_i|V|\psi_i\rangle ,
\label{eq:orbital}
\end{equation}
since \(V\) is Hermitian. The base energy has the same form of variation with its own Hamiltonian \(H_0\), and the normalization constraint \(f_i\varepsilon_i(\langle\psi_i|\psi_i\rangle-1)\) contributes \(2f_i\varepsilon_i{\rm Re}\langle\delta\psi_i|\psi_i\rangle\). Stationarity for every \(\delta\psi_i\) gives
\begin{equation}
(H_0^s+V^s)|\psi_i^s\rangle=\varepsilon_i^s|\psi_i^s\rangle .
\label{eq:ks}
\end{equation}
Eigenorbitals of this Hermitian operator can be chosen mutually orthogonal, so the remaining constraints hold as well. The base functional may be a meta-GGA: its \(H_0\) then contains an operator from the kinetic-energy density, but the derivation of \(V^s\) is unchanged.

In axes that diagonalize \(n^s\), the diagonal potential on an orbital is
\begin{equation}
v_m=\langle m|V|m\rangle=U\left(\tfrac12-n_m\right)=
\begin{cases}+U/2,&n_m=0,\\0,&n_m=1/2,\\-U/2,&n_m=1.\end{cases}
\label{eq:shift}
\end{equation}
For two localized orbitals \(a\) and \(b\), of equal or opposite spin,
\begin{equation}
v_b-v_a=U(n_a-n_b).
\label{eq:sep}
\end{equation}
The added separation is \(U\) for \(n_a=1\) and \(n_b=0\). It is smaller for partial occupations and zero for equal ones. In particular, a shell whose orbitals are all half filled receives no potential at that density, however large \(U\) is. For large \(U\), however, such a state can be unstable towards unequal occupations.

\subsection{Why levels move when the energy does not}

At integer occupations \(E_U=0\), while its slope \(\partial E_U/\partial n_m=v_m\) is \(\pm U/2\). The correction thus changes the eigenvalues of such a configuration without changing its energy. An isolated shell shows what this accomplishes.

Let two localized orbitals have the base energy \(E_0=aN+bN^2/2\), where \(N=n_1+n_2\) and \(b\) is the curvature. At a stationary point a change of occupation alters the energy through its explicit dependence alone, so each eigenvalue is \(\partial E/\partial n_j\). At \(n_1=1\), \(n_2=0\), the base functional gives both orbitals the same eigenvalue, \(a+b\). With the correction,
\begin{equation}
\varepsilon_1=a+b-\frac U2,\qquad \varepsilon_2=a+b+\frac U2 .
\label{eq:two}
\end{equation}
The energies at whole \(N\) are \(E(0)=0\), \(E(1)=a+b/2\) and \(E(2)=2a+2b\), with or without the correction. Removing an electron therefore involves \(E(1)-E(0)=a+b/2\), and adding one involves \(E(2)-E(1)=a+3b/2\). These equal \(\varepsilon_1\) and \(\varepsilon_2\) if
\begin{equation}
U=b .
\label{eq:curv}
\end{equation}
In this model, then, the separation by \(U\) restores the gap \(E(2)+E(0)-2E(1)=b\), which the base eigenvalues lack. A value of \(U\) different from the curvature leaves a mismatch between eigenvalues and energy differences.

\subsection{A self-consistent case without density change}

Equation \eqref{eq:shift} concerns a potential. It becomes a statement about eigenvalues under a stronger condition. Let \(P=\sum_m|m\rangle\langle m|\). Suppose that the base calculation has converged, that its majority-spin localized orbitals are filled eigenorbitals, and that no occupied minority orbital has a component on them. Then \(n^\uparrow=1\) and \(n^\downarrow=0\) as matrices, and
\begin{equation}
V^\uparrow=-\frac U2P,\qquad V^\downarrow=+\frac U2P .
\label{eq:integer}
\end{equation}

In the majority channel, \(V^\uparrow\) lowers the selected eigenorbitals by \(U/2\) and gives zero on all others. In the minority channel it gives zero on every occupied orbital. All occupied orbitals thus remain eigenorbitals. For \(U>0\) no filled level rises, and no empty level falls, because \(V^\downarrow\) is a positive operator acting within the empty space. The same orbitals stay filled. The old density therefore reproduces itself, \(H_0\) is unchanged, and the filled shift is \(-U/2\) at self-consistency.

The empty minority orbital \(\phi\) may differ slightly in shape from the majority orbital that defines \(P\). With weight \(w=\langle\phi|P|\phi\rangle\), first-order perturbation theory gives
\begin{equation}
\delta\varepsilon_\phi\simeq\langle\phi|V^\downarrow|\phi\rangle=\frac{wU}{2}.
\label{eq:empty}
\end{equation}
If \(\phi\) is the lowest level of its symmetry, this is an upper bound on the shift: the new lowest level cannot exceed the expectation value of the new Hamiltonian in the old orbital.

The free Mn\(^{2+}\) ion, with five parallel \(3d\) electrons, provides such a case. It was computed with PBE in the def2-TZVP basis, without relativity, and with the chosen value \(U=4.0\) eV. The projectors are the majority \(3d\) orbitals themselves. Their levels move from \(-26.016\) to \(-28.016\) eV, a shift of \(-2.000\) eV. The minority \(3d\) levels move from \(-21.147\) to \(-19.153\) eV. Their weight on the projectors is 0.9975, so \eqref{eq:empty} predicts \(0.9975\times4.0/2=1.995\) eV; the computed shift is 1.994 eV, below the bound. The two shells separate by an additional 3.994 eV. This is not the opening of the gap of the ion: the empty majority \(4s\) level, at \(-19.701\) eV, is not moved by \(V^\uparrow\) and becomes the lowest empty level, so the gap opens by 3.446 eV only. Diagonalizing with the added potential changes no element of the density matrix by more than \(2.3\times10^{-9}\), as the argument requires.

The projectors are part of the definition of the method. With standard tabulated atomic \(3d\) orbitals instead, the majority occupation is 0.9957. At fixed PBE density the added separation is then 3.973 eV, or 0.021 eV less. In this ion the choice matters little for the separation, since the tabulated orbitals span nearly the same space as the computed ones. That need not hold in a solid with strong bonding.

\section{Hybridized levels and the band gap}

\subsection{Results carried over}

The parameter is \(U=U_C-J\), and \(n\) is the occupation of a localized orbital of given spin, in axes that diagonalize the occupation matrix. The Dudarev energy of that orbital is \(Un(1-n)/2\). Its diagonal potential and the added separation of two such orbitals are
\begin{equation}
v=U\left(\tfrac12-n\right),\qquad v_b-v_a=U(n_a-n_b).
\label{eq:recall}
\end{equation}
The base Hamiltonian is \(H_0\), the correction is the operator \(V\), and \(H=H_0+V\). In the Mn\(^{2+}\) ion the levels followed these potentials closely, since the \(3d\) orbitals were nearly eigenorbitals. In an oxide they mix with the ligand orbitals.

\subsection{What moves by the full potential}

Let \(|d\rangle\) be one localized orbital and let \(|i\rangle\) be all eigenorbitals of \(H\), filled and empty, with energies \(\varepsilon_i\). Inserting \(H=\sum_i\varepsilon_i|i\rangle\langle i|\) gives
\begin{equation}
C_d\equiv\sum_i\varepsilon_i|\langle d|i\rangle|^2=\langle d|H|d\rangle .
\label{eq:centroid}
\end{equation}
The weights add to one, so \(C_d\) is the mean energy, or centroid, of the \(d\)-projected spectrum. If \(\langle d|H_0|d\rangle\) is held fixed and \(|d\rangle\) is an axis that diagonalizes \(n\), the centroid moves by \(v\), whatever the hybridization. The word ``separation'' in the rule can thus be given a spectral meaning: it applies to centroids taken over the whole spectrum.

A single level behaves differently. For a small change \(\delta v\) of the \(d\) potential, first-order perturbation theory gives
\begin{equation}
\delta\varepsilon_i=\langle i|d\rangle\,\delta v\,\langle d|i\rangle=w_i\,\delta v,\qquad
w_i=|\langle d|i\rangle|^2 .
\label{eq:weight}
\end{equation}
A band edge whose \(d\) weight stays small throughout the change hardly responds, even if the \(d\) centroid moves by several eV.

The Dudarev correction gives a localized orbital the potential \(U(\tfrac12-n)\), which its centroid follows in full at fixed \(\langle d|H_0|d\rangle\), whereas a single level follows a small change of that potential only in proportion to its \(d\) weight. It remains to find how far the gap opens when \(d\) and ligand orbitals mix and the occupations adjust self-consistently.
